# Front-threshold slope against back-gate voltage in fully depleted SOI: test program

```python
"""Front-threshold slope of a fully depleted SOI transistor against back gate.

Result under test (back surface depleted, front potential fixed at 2 phiF):
    dVthf/dVGb = -Csi*Cbox / (Cox*(Csi + Cbox))
Csi, Cox, Cbox: capacitances per area of film, front oxide, buried oxide.
At fixed electron sheet density with mean electron depth z it becomes,
to a good approximation away from the ends of the depletion window,
    -(tox/eox + z/esi) / (tsi/esi + tbox/eox - z/esi).
Internal units: cm, V, C, F.  Biases in the solver are taken from flat band.
The solver is a finite-volume Poisson solution; slopes are its differences.
"""
import numpy as np
from scipy import constants as sc
from scipy.linalg import solve_banded, eigh_tridiagonal
from scipy.optimize import brentq
from scipy.special import ai_zeros

Q = sc.e
KB = sc.k / sc.e                       # V/K
NM = 1e-7                              # cm
ESI = 11.7 * sc.epsilon_0 / 100        # F/cm
EOX = 3.9 * sc.epsilon_0 / 100
NA = 1e17                              # film acceptors, cm^-3
N_PLANE, N_LIGHT = 1e18, 1e15          # substrate acceptors, cm^-3
NI300, GAP = 1e10, 1.12                # cm^-3, eV (rough)
GEOM = (5.0, 50.0, 100.0)              # tox, tsi, tbox in nm


def thermal(temp):
    """Thermal voltage and 2 phiF, with a temperature-independent gap."""
    vt = KB * temp
    ni = NI300 * (temp / 300)**1.5 * np.exp(
        -GAP / (2 * KB) * (1 / temp - 1 / 300))
    return vt, 2 * vt * np.log(NA / ni)


VT, TWO_PHI = thermal(300.0)


def caps(geom):
    tox, tsi, tbox = geom
    return EOX / (tox * NM), ESI / (tsi * NM), EOX / (tbox * NM)


def solve(front_psi, back_bias, geom=GEOM, vt=VT, two_phi=TWO_PHI,
          mobile=True, trap_cap=0.0):
    """Return front bias, back potential, electron sheet and mean depth."""
    cox, _, cbox = caps(geom)
    n = 501
    h = geom[1] * NM / (n - 1)
    psi = np.linspace(front_psi, two_phi / 2, n)
    width = np.full(n, h)
    width[[0, -1]] = h / 2
    k = ESI / h

    def charge(p):
        if not mobile:
            return np.full(n, -Q * NA), np.zeros(n)
        holes = np.exp(-p / vt)
        electrons = np.exp((p - two_phi) / vt)
        return (Q * NA * (holes - electrons - 1),
                -Q * NA * (holes + electrons) / vt)

    for _ in range(400):
        rho, drho = charge(psi)
        res = np.zeros(n)
        res[1:-1] = k * (psi[:-2] - 2 * psi[1:-1] + psi[2:])
        res[-1] = (k * (psi[-2] - psi[-1]) + cbox * (back_bias - psi[-1])
                   - trap_cap * psi[-1])
        res[1:] += rho[1:] * width[1:]
        band = np.zeros((3, n - 1))
        band[0, 1:] = k
        band[2, :-1] = k
        band[1] = -2 * k + drho[1:] * width[1:]
        band[1, -1] += k - cbox - trap_cap
        step = solve_banded((1, 1), band, -res[1:])
        if mobile:
            step = np.clip(step, -5 * vt, 5 * vt)
        psi[1:] += step
        if np.max(np.abs(step)) < 1e-9:
            break
    else:
        raise RuntimeError("Poisson iteration did not converge")
    rho, _ = charge(psi)
    gate_charge = k * (psi[0] - psi[1]) - rho[0] * width[0]
    weight = NA * np.exp((psi - two_phi) / vt) * width
    depth = np.sum(weight * np.arange(n) * h) / np.sum(weight)
    return front_psi + gate_charge / cox, psi[-1], np.sum(weight), depth


def threshold(back_bias, **kw):
    """Front bias at which the front potential equals 2 phiF."""
    return solve(kw.get("two_phi", TWO_PHI), back_bias, **kw)[0]


def threshold_sheet(back_bias, sheet, vt, two_phi):
    """Front bias at which the electron sheet density has a set value."""
    def miss(p):
        s = solve(p, back_bias, vt=vt, two_phi=two_phi)[2]
        return np.log(s / sheet)
    p = brentq(miss, two_phi - 0.1, two_phi + 0.1, xtol=1e-11)
    return solve(p, back_bias, vt=vt, two_phi=two_phi)[0]


def derivative(func, x, step=0.25):
    return (func(x + step) - func(x - step)) / (2 * step)


def slope_formula(geom, trap_cap=0.0):
    cox, csi, cbox = caps(geom)
    return -csi * cbox / (cox * (csi + cbox + trap_cap))


def lever(depth=0.0, substrate_width=0.0):
    tox, tsi, tbox = (t * NM for t in GEOM)
    return -(tox / EOX + depth / ESI) / (
        tsi / ESI + tbox / EOX - depth / ESI + substrate_width / ESI)


# Basic quantities of the example
cox, csi, cbox = caps(GEOM)
tsi_cm = GEOM[1] * NM
half_dope = Q * NA * tsi_cm / 2
vfb_front = -TWO_PHI / 2                       # midgap metal gate
vfb_back = VT * np.log(N_PLANE / NA)           # p-type plane, p-type film
slope0 = slope_formula(GEOM)
w_max = np.sqrt(2 * ESI * TWO_PHI / (Q * NA))
assert tsi_cm < w_max


def back_potential(bias, two_phi=TWO_PHI):
    return (cbox * bias + csi * two_phi - half_dope) / (csi + cbox)


def threshold_depletion(bias):
    return (TWO_PHI * (1 + csi / cox) - csi / cox * back_potential(bias)
            + half_dope / cox)


bias_acc = (-csi * TWO_PHI + half_dope) / cbox
bias_inv = TWO_PHI + half_dope / cbox
bias_mid = -1.0 - vfb_back                     # back gate at -1 V

# Dopant charge only: three geometries, then back traps
for geom in (GEOM, (2.0, 20.0, 25.0), (8.0, 80.0, 400.0)):
    num = derivative(lambda b: threshold(b, geom=geom, mobile=False),
                     -1.0, 0.5)
    assert abs(num / slope_formula(geom) - 1) < 1e-5
dit = 1e11                                     # cm^-2 eV^-1
trap_cap = Q * dit
slope_trap = derivative(
    lambda b: threshold(b, mobile=False, trap_cap=trap_cap), -1.0, 0.5)
assert abs(slope_trap / slope_formula(GEOM, trap_cap) - 1) < 1e-5

# Holes and electrons included, fixed front potential
slope_full = derivative(threshold, bias_mid)
psi_b = back_potential(bias_mid)
field = (TWO_PHI - psi_b) / tsi_cm + half_dope / ESI
electron_factor = 1 - Q * NA * VT / (ESI * field**2)
# One per cent covers curvature of the potential across the electron layer.
assert abs(slope_full / (slope0 * electron_factor) - 1) < 0.01
assert abs(solve(TWO_PHI, bias_mid)[1] - psi_b) < 0.005
vth_num, vth_dep = [], []
for vgb in (0.0, -2.0):
    vth_num.append(vfb_front + threshold(vgb - vfb_back))
    vth_dep.append(vfb_front + threshold_depletion(vgb - vfb_back))
    # The electron sheet left out of the depletion formula costs a few mV.
    assert abs(vth_num[-1] - vth_dep[-1]) < 0.010

# Edges of the window and far outside it
edge = [derivative(threshold, b, 0.05) / slope0
        for b in (bias_acc, bias_inv)]
outside = [derivative(threshold, b) / slope0
           for b in (bias_acc - 6, bias_inv + 6)]
assert max(np.abs(outside)) < 0.15

# Fixed electron sheet density at two temperatures
sheet_rows = []
for temp in (300.0, 400.0):
    vt, two_phi = thermal(temp)
    _, _, sheet, depth = solve(two_phi, bias_mid, vt=vt, two_phi=two_phi)
    num = derivative(lambda b: threshold_sheet(b, sheet, vt, two_phi),
                     bias_mid)
    # One per cent covers redistribution of electrons inside their layer.
    assert abs(num / lever(depth) - 1) < 0.01
    assert abs(num / slope0 - 1) > 0.05        # the simple slope fails here
    window = (1 + csi / cbox) * two_phi
    sheet_rows.append((temp, sheet, depth, num, lever(depth), window))

# Quantum mean depth: silicon (100), two valley ladders, uniform field
LADDERS = ((0.916, 2 * 0.19), (0.19, 4 * np.sqrt(0.916 * 0.19)))
field_si = field * 100                         # V/m
zeros = -ai_zeros(40)[0]


def log_level_sum(f):
    total = 0.0
    for mz, dos in LADDERS:
        unit = (sc.hbar**2 / (2 * mz * sc.m_e * sc.e))**(1 / 3) * f**(2 / 3)
        total += dos * np.sum(np.exp(-zeros * unit / VT))
    return np.log(total)


df = 0.01 * field_si
depth_derivative = -VT * (log_level_sum(field_si + df)
                          - log_level_sum(field_si - df)) / (2 * df)
points = 1200
dz = GEOM[1] * 1e-9 / (points + 1)
z = dz * np.arange(1, points + 1)
norm = moment = lowest = 0.0
for mz, dos in LADDERS:
    kin = sc.hbar**2 / (2 * mz * sc.m_e * sc.e * dz**2)
    lev, vec = eigh_tridiagonal(2 * kin + field_si * z,
                                np.full(points - 1, -kin),
                                select="i", select_range=(0, 24))
    occ = dos * np.exp(-lev / VT)
    norm += occ.sum()
    moment += np.sum(occ * (z @ vec**2))
    if mz == LADDERS[0][0]:
        lowest = lev[0]
depth_quantum = moment / norm                  # m
assert abs(depth_quantum / depth_derivative - 1) < 0.01
slope_quantum = lever(depth_quantum * 100)


# Depleted substrate below the buried oxide
def substrate_slope(surface_bias, doping):
    """Numerical slope against substrate bulk voltage, dopant charge only."""
    def both(s):
        front, back, _, _ = solve(TWO_PHI, s, mobile=False)
        plate = cbox * (s - back)
        assert plate < 0
        return np.array([front, s - plate**2 / (2 * Q * ESI * doping)])
    d = derivative(both, surface_bias, 0.05)
    width = -cbox * (surface_bias - back_potential(surface_bias)) / (
        Q * doping)
    assert abs(d[0] / d[1] / lever(0.0, width) - 1) < 1e-3
    return d[0] / d[1], width


slope_plane, width_plane = substrate_slope(bias_mid, N_PLANE)
phi_light = 2 * VT * np.log(N_LIGHT / NI300)
plate_light = -np.sqrt(2 * Q * ESI * N_LIGHT * phi_light)
back_light = TWO_PHI + (plate_light - half_dope) / csi
slope_light, width_light = substrate_slope(
    back_light + plate_light / cbox, N_LIGHT)

# Sizes of remaining neglected effects
mass_dos = (0.916 * 0.19**2)**(1 / 3) * sc.m_e
n_c = 12 * (2 * np.pi * mass_dos * sc.k * 300 / sc.h**2)**1.5 * 1e-6
front_ox_field = ESI * field / EOX / 1e6
box_field = max(abs(bias_acc), abs(bias_inv - TWO_PHI)) / (
    GEOM[2] * NM) / 1e6
barrier, mass_ox = 3.1, 0.4                    # eV, free masses (rough)
kappa = np.sqrt(2 * mass_ox * sc.m_e * barrier * sc.e) / sc.hbar
log_trans = -2 * kappa * GEOM[0] * 1e-9 / np.log(10)

print("Inputs: tox, tsi, tbox = %.0f, %.0f, %.0f nm" % GEOM)
print(f"Film, back-plane doping = {NA:.1e}, {N_PLANE:.1e} cm^-3")
print(f"ni = {NI300:.1e} cm^-3, gap = {GAP:.2f} eV, T = 300 K")
print("Relative permittivity Si, SiO2 = %.1f, %.1f" % (
    ESI * 100 / sc.epsilon_0, EOX * 100 / sc.epsilon_0))
print(f"Thermal voltage = {VT*1e3:.2f} mV; 2phiF = {TWO_PHI:.4f} V")
print(f"Cox = {cox*1e6:.4f} uF/cm2")
print(f"Csi = {csi*1e6:.4f} uF/cm2")
print(f"Cbox = {cbox*1e6:.5f} uF/cm2")
print(f"Maximum depletion width = {w_max/NM:.1f} nm")
print(f"Flat band front, back = {vfb_front:.4f}, {vfb_back:.4f} V")
print(f"Back potential per back-gate volt = {cbox/(csi+cbox):.4f} V/V")
print(f"Slope, derived formula = {slope0*1e3:.2f} mV/V")
print(f"Window start (psi_sb=0): VGb = {bias_acc+vfb_back:.3f} V")
print(f"Window end (psi_sb=2phiF): VGb = {bias_inv+vfb_back:.3f} V")
for i, vgb in enumerate((0.0, -2.0)):
    print(f"VGb = {vgb:.0f} V: psi_sb = "
          f"{back_potential(vgb-vfb_back):.4f} V")
    print(f"  Vth depletion, full = {vth_dep[i]:.4f}, {vth_num[i]:.4f} V")
print(f"Vth shift 0 to -2 V, depletion = "
      f"{(vth_dep[1]-vth_dep[0])*1e3:.1f} mV")
print(f"Vth shift 0 to -2 V, full = {(vth_num[1]-vth_num[0])*1e3:.1f} mV")
print(f"At VGb = -1 V: psi_sb = {psi_b:.4f} V")
print(f"  front silicon field, no electrons = {field/1e6:.4f} MV/cm")
print(f"  slope with carriers, fixed psi_sf = {slope_full*1e3:.2f} mV/V")
print(f"  predicted electron factor = {electron_factor:.4f}")
print("Slope/formula at window start, end = %.3f, %.3f" % tuple(edge))
print("Slope/formula 6 V outside start, end = %.3f, %.3f" % tuple(outside))
for temp, sheet, depth, num, lev_slope, window in sheet_rows:
    print(f"{temp:.0f} K: window width = {window:.3f} V")
    print(f"  electron sheet = {sheet:.3e} cm^-2, depth = {depth/NM:.3f} nm")
    print(f"  fixed-sheet slope, solver = {num*1e3:.2f} mV/V")
    print(f"  fixed-sheet slope, lever = {lev_slope*1e3:.2f} mV/V")
print(f"Classical depth estimate Vt/E = {VT/field/NM:.3f} nm")
print(f"Lowest quantum level = {lowest*1e3:.1f} meV")
print(f"Quantum mean depth, uniform field = {depth_quantum*1e9:.3f} nm")
print(f"Fixed-sheet slope, quantum depth = {slope_quantum*1e3:.2f} mV/V")
print(f"Back traps {dit:.1e} /(cm2 eV): slope = {slope_trap*1e3:.2f} mV/V")
print(f"Back plane depletion, sharp-edge model = {width_plane/NM:.2f} nm")
print(f"  slope with it = {slope_plane*1e3:.2f} mV/V")
print(f"Substrate {N_LIGHT:.1e} cm^-3 at inversion onset, electrons frozen:")
print(f"  depletion = {width_light/NM:.0f} nm, "
      f"slope = {slope_light*1e3:.2f} mV/V")
print(f"Surface electrons / band density of states = {NA/n_c:.2e}")
print(f"Front oxide field near mid-window, no electrons = {front_ox_field:.3f} MV/cm")
print(f"Largest buried-oxide field in window = {box_field:.3f} MV/cm")
print(f"Tunnel barrier, mass (rough) = {barrier:.1f} eV, {mass_ox:.1f} m0")
print(f"log10 of gate-oxide transmission = {log_trans:.1f}")
print("all tests passed")
```

Printed output:

```
Inputs: tox, tsi, tbox = 5, 50, 100 nm
Film, back-plane doping = 1.0e+17, 1.0e+18 cm^-3
ni = 1.0e+10 cm^-3, gap = 1.12 eV, T = 300 K
Relative permittivity Si, SiO2 = 11.7, 3.9
Thermal voltage = 25.85 mV; 2phiF = 0.8334 V
Cox = 0.6906 uF/cm2
Csi = 0.2072 uF/cm2
Cbox = 0.03453 uF/cm2
Maximum depletion width = 103.8 nm
Flat band front, back = -0.4167, 0.0595 V
Back potential per back-gate volt = 0.1429 V/V
Slope, derived formula = -42.86 mV/V
Window start (psi_sb=0): VGb = -3.781 V
Window end (psi_sb=2phiF): VGb = 2.053 V
VGb = 0 V: psi_sb = 0.5401 V
  Vth depletion, full = 0.5627, 0.5689 V
VGb = -2 V: psi_sb = 0.2544 V
  Vth depletion, full = 0.6484, 0.6523 V
Vth shift 0 to -2 V, depletion = 85.7 mV
Vth shift 0 to -2 V, full = 83.3 mV
At VGb = -1 V: psi_sb = 0.3972 V
  front silicon field, no electrons = 0.1259 MV/cm
  slope with carriers, fixed psi_sf = -41.74 mV/V
  predicted electron factor = 0.9748
Slope/formula at window start, end = 0.732, 0.449
Slope/formula 6 V outside start, end = 0.022, 0.009
300 K: window width = 5.834 V
  electron sheet = 2.083e+10 cm^-2, depth = 2.158 nm
  fixed-sheet slope, solver = -49.30 mV/V
  fixed-sheet slope, lever = -49.33 mV/V
400 K: window width = 4.957 V
  electron sheet = 2.878e+10 cm^-2, depth = 3.039 nm
  fixed-sheet slope, solver = -51.92 mV/V
  fixed-sheet slope, lever = -51.99 mV/V
Classical depth estimate Vt/E = 2.054 nm
Lowest quantum level = 43.8 meV
Quantum mean depth, uniform field = 3.771 nm
Fixed-sheet slope, quantum depth = -54.22 mV/V
Back traps 1.0e+11 /(cm2 eV): slope = -40.19 mV/V
Back plane depletion, sharp-edge model = 3.14 nm
  slope with it = -42.48 mV/V
Substrate 1.0e+15 cm^-3 at inversion onset, electrons frozen:
  depletion = 877 nm, slope = -12.22 mV/V
Surface electrons / band density of states = 3.65e-03
Front oxide field near mid-window, no electrons = 0.378 MV/cm
Largest buried-oxide field in window = 0.384 MV/cm
Tunnel barrier, mass (rough) = 3.1 eV, 0.4 m0
log10 of gate-oxide transmission = -24.8
all tests passed
```
